**Klein-Gordon and Dirac levels in a Coulomb field, and the S-wave limit at Zα = 1/2**

For a spin-0 particle of electron mass in V = −Z/r (Hartree units, c = 1/α, x = Zα), the levels are E = c²/√(1 + x²/N²) with N = n − k + √(k² − x²) and k = l + 1/2; the Dirac levels follow with k = j + 1/2. The point nucleus is treated as the limit R → 0 of a charged shell, and the radial equations are solved by phase shooting in ln r without use of the level formula. The program asserts that the shot Klein-Gordon and Dirac levels match the formula for Z = 1 and Z = 50, that the Laguerre solution satisfies the radial equation, that the x⁴ term equals −⟨p⁴⟩/8c², and that the n = 2 splittings at Z = 1 are α²/12 and α²/32 with 2s1/2 and 2p1/2 degenerate. With γ = √(1/4 − x²), it asserts that an off-spectrum S solution has a convergent charge norm at the origin, that the admixture B/A of r^(1/2−γ) and the 1s shift scale as R^(2γ), and that E₁ₛ = c²√(1/2 + γ) at Z = 68. At x = 1/2 it asserts that the inverse shift is linear in ln R, and at x = 0.8 that the 1s level falls as R shrinks, that the radii at which S levels sit at E = 0 approach the ratio exp(π/ν) with ν = √(x² − 1/4), and that the 2p level still obeys the formula. The output shows splittings of 29.201 GHz (Klein-Gordon) and 10.950 GHz (Dirac) for Z = 1, a critical charge of 68.518, a shift exponent of 0.6837 for Z = 50, and radius ratios tending to 153.0209.

## Program and output

```python
# Klein-Gordon (KG) particle of spin 0, electron mass, charge -1, in V = -Z/r.
# Hartree units, c = 1/alpha, x = Z alpha, E = c^2 + eps.
# Claims: E = c^2/sqrt(1 + x^2/N^2), N = n - k + sqrt(k^2 - x^2), with k = l+1/2
# (KG) or k = j+1/2 = |kappa| (Dirac); E_1s(KG) = c^2 sqrt(1/2+gamma),
# gamma = sqrt(1/4-x^2). The point nucleus is the limit R->0 of a charged shell
# (V = -Z/R inside): S shift ~ R^(2 gamma) for x<1/2, ~ 1/ln(1/R) at x=1/2, no
# limit for x>1/2, where the radii R_k with the k-node S level at E=0 obey
# R_k/R_(k+1) -> exp(pi/nu), nu = sqrt(x^2-1/4).
# Independent road: phase (Pruefer) shooting in t = ln r for the shell nucleus.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import ode, quad
from scipy.optimize import brentq
from scipy.special import spherical_jn
from scipy.constants import alpha, physical_constants
from sympy.physics.hydrogen import R_nl

c = 1/alpha
GHZ = physical_constants['hartree-hertz relationship'][0]/1e9
EV = physical_constants['Hartree energy in eV'][0]
mp.mp.dps = 30

def eps_formula(Z, n, k):
    x = Z/c
    N = n - k + math.sqrt(max(k*k - x*x, 0.0))
    q = (x/N)**2
    s = math.sqrt(1 + q)
    return -c*c*q/(s*(1 + s))

def flow(rate, t0, t1, phase):
    sg = 1.0 if t1 > t0 else -1.0
    o = ode(lambda s, y: [sg*rate(sg*s, y[0])])
    o.set_integrator('dop853', rtol=1e-12, atol=1e-12, nsteps=50000, max_step=5.0)
    o.set_initial_value([phase], sg*t0)
    out = o.integrate(sg*t1)[0]
    assert o.successful()
    return out

def geometry(Z, eps):
    beta = math.sqrt(-eps*(eps + 2*c*c))/c
    rm = Z/abs(eps)
    return beta, rm, 2*rm + 30/beta

def inner(Z, l, eps, R):   # u/R and r u'/R at r=R for u = r j_l(kr)
    a = (eps*R + Z)/c
    b = a + 2*c*R
    y = math.sqrt(a*b)
    j = float(spherical_jn(l, y))
    return j, j + y*float(spherical_jn(l, y, derivative=True)), b

def kg_mismatch(Z, l, nodes, eps, R):   # tan(theta) = u/(r u')
    def rate(t, th):
        r = math.exp(t)
        a = (eps*r + Z)/c
        s, co = math.sin(th), math.cos(th)
        return co*co - s*co - (l*(l + 1) - a*(a + 2*c*r))*s*s
    beta, rm, rmax = geometry(Z, eps)
    u, p, _ = inner(Z, l, eps, R)
    out = flow(rate, math.log(R), math.log(rm), math.atan2(u, p))
    inn = flow(rate, math.log(rmax), math.log(rm), math.atan2(1, -beta*rmax))
    return out - inn - nodes*math.pi

def dirac_mismatch(Z, kappa, nodes, eps, R):   # tan(phi) = (c/Z) F/G
    sc = c/Z
    l = kappa if kappa > 0 else -kappa - 1
    def rate(t, ph):
        r = math.exp(t)
        a = (eps*r + Z)/c
        s, co = math.sin(ph), math.cos(ph)
        return 2*kappa*s*co - sc*a*co*co - (a + 2*c*r)/sc*s*s
    beta, rm, rmax = geometry(Z, eps)
    G, p, b = inner(Z, l, eps, R)
    out = flow(rate, math.log(R), math.log(rm), math.atan2(sc*(p + kappa*G)/b, G))
    inn = flow(rate, math.log(rmax), math.log(rm), math.atan(-sc*beta/(eps/c + 2*c)))
    return out - inn + nodes*math.pi

def solve(f, Z):
    return brentq(f, -min(2*Z*Z, c*c), -Z*Z/50, xtol=1e-12*Z*Z, rtol=1e-12)

def kg_shoot(Z, n, l, R=None):
    if R is None:
        R = 1e-100 if l == 0 else 1e-12
    return solve(lambda e: kg_mismatch(Z, l, n - l - 1, e, R), Z)

def dirac_shoot(Z, n, kappa):
    l = kappa if kappa > 0 else -kappa - 1
    return solve(lambda e: dirac_mismatch(Z, kappa, n - l - 1, e, 1e-20), Z)

def close(a, b, tol):
    assert abs(a - b) <= tol*abs(b), (a, b)

print(f"c = 1/alpha = {c:.6f} au; c^2 = {c*c:.4f} Ha; Z_crit = c/2 = {c/2:.4f}")

# Laguerre solution inserted in the original radial KG equation
states = [(1, 0), (2, 0), (2, 1), (3, 0), (3, 1), (3, 2)]
cm, Zm = mp.mpf(c), mp.mpf(50)
for n, l in states:
    g = mp.sqrt((l + mp.mpf(1)/2)**2 - (Zm/cm)**2)
    E = cm**2/mp.sqrt(1 + (Zm/cm)**2/(n - l - mp.mpf(1)/2 + g)**2)
    be = mp.sqrt(cm**4 - E**2)/cm
    u = lambda r: (2*be*r)**(g + 0.5)*mp.exp(-be*r)*mp.laguerre(n - l - 1, 2*g, 2*be*r)
    for r in (mp.mpf('0.003'), mp.mpf('0.05'), mp.mpf('0.2')):
        res = ((E + Zm/r)**2 - cm**4)*u(r) + cm**2*(mp.diff(u, r, 2) - l*(l + 1)*u(r)/r**2)
        assert abs(res) < 1e-18*cm**2*be**2

# expansion in y = x^2, and -<p^4>/8 by quadrature
y, ns, ks, rs = sp.symbols('y n k r', positive=True)
Es = 1/sp.sqrt(1 + y/(ns - ks + sp.sqrt(ks**2 - y))**2)
assert sp.simplify(sp.diff(Es, y).subs(y, 0) + 1/(2*ns**2)) == 0
coef4 = -(ns/ks - sp.Rational(3, 4))/(2*ns**4)
assert sp.simplify(sp.diff(Es, y, 2).subs(y, 0)/2 - coef4) == 0
for n, l in states:
    us = rs*R_nl(n, l, rs, 1)
    p2u = sp.lambdify(rs, sp.expand(-sp.diff(us, rs, 2) + l*(l + 1)*us/rs**2), 'math')
    p4 = quad(lambda r: p2u(r)**2, 0, 100, epsabs=1e-13, epsrel=1e-11, limit=300)[0]
    close(-p4/8, float(coef4.subs({ns: n, ks: sp.Rational(2*l + 1, 2)})), 1e-8)
    if n <= 2:
        print(f"Z=1 n={n} l={l}: -<p^4>/8 = {-p4/8:.8f} au (times alpha^2 in Ha)")

# Z = 1, n = 2
k2s, k2p = kg_shoot(1, 2, 0), kg_shoot(1, 2, 1)
d2s, d2p1, d2p3 = dirac_shoot(1, 2, -1), dirac_shoot(1, 2, 1), dirac_shoot(1, 2, -2)
for num, k in ((k2s, 0.5), (k2p, 1.5), (d2s, 1), (d2p1, 1), (d2p3, 2)):
    close(num, eps_formula(1, 2, k), 1e-8)
skg = eps_formula(1, 2, 1.5) - eps_formula(1, 2, 0.5)
sdi = eps_formula(1, 2, 2) - eps_formula(1, 2, 1)
close(k2p - k2s, alpha**2/12, 1e-3)
close(d2p3 - d2p1, alpha**2/32, 1e-3)
close((k2p - k2s)/(d2p3 - d2p1), 8/3, 2e-3)
assert abs(d2s - d2p1) < 1e-3*sdi
print(f"Z=1 KG eps 2s = {eps_formula(1,2,0.5):.10f} Ha, 2p = {eps_formula(1,2,1.5):.10f} Ha")
print(f"Z=1 Dirac eps j=1/2 {eps_formula(1,2,1):.10f} Ha, j=3/2 {eps_formula(1,2,2):.10f} Ha")
print(f"Z=1 KG 2p-2s = {skg:.5e} Ha = {skg*GHZ:.3f} GHz; shot {k2p-k2s:.5e} Ha")
print(f"Z=1 Dirac 2p3/2-2p1/2 = {sdi:.5e} Ha = {sdi*GHZ:.3f} GHz; shot {d2p3-d2p1:.5e} Ha")
print(f"alpha^2/12 = {alpha**2/12:.5e} Ha; alpha^2/32 = {alpha**2/32:.5e} Ha")
print(f"ratio of splittings = {skg/sdi:.5f}; 8/3 = {8/3:.5f}")

# Z = 50
Z = 50
x = Z/c
print(f"Z=50: x = {x:.6f}")
for l in range(3):
    g = math.sqrt((l + 0.5)**2 - x*x)
    print(f"Z=50 l={l}: gamma = {g:.6f}, defect l+1/2-gamma = {l+0.5-g:.6f}")
for n, l in states:
    num, ex = kg_shoot(Z, n, l), eps_formula(Z, n, l + 0.5)
    close(num, ex, 1e-8)
    print(f"Z=50 KG {n}{'spd'[l]}: formula {ex:.5f} Ha, shot {num:.5f} Ha, Bohr {-Z*Z/(2*n*n):.3f} Ha")
dd = {}
for name, kap in (('2s1/2', -1), ('2p1/2', 1), ('2p3/2', -2)):
    dd[name] = dirac_shoot(Z, 2, kap)
    close(dd[name], eps_formula(Z, 2, abs(kap)), 1e-8)
    print(f"Z=50 Dirac {name}: formula {eps_formula(Z,2,abs(kap)):.5f} Ha, shot {dd[name]:.5f} Ha")
close(dd['2s1/2'], dd['2p1/2'], 1e-8)
s50 = eps_formula(Z, 2, 1.5) - eps_formula(Z, 2, 0.5)
d50 = eps_formula(Z, 2, 2) - eps_formula(Z, 2, 1)
print(f"Z=50 KG 2p-2s = {s50:.4f} Ha = {s50*EV:.2f} eV; lowest order {Z**4*alpha**2/12:.4f} Ha")
print(f"Z=50 Dirac 2p3/2-2p1/2 = {d50:.4f} Ha = {d50*EV:.2f} eV")

# decaying S solution off the spectrum: goes like r^(1/2-gamma), finite charge norm
g0 = math.sqrt(0.25 - x*x)
e_off = -1000.0
b_off = geometry(Z, e_off)[0]
eta_off = (c*c + e_off)*Z/(c*c*b_off)
gx, gw = np.polynomial.legendre.leggauss(30)
def norm_piece(t0, t1):
    tot = mp.mpf(0)
    for xi, wi in zip(gx, gw):
        z = mp.exp(0.5*(t1 - t0)*float(xi) + 0.5*(t0 + t1))
        tot += float(wi)*(c*c + e_off + 2*b_off*Z/z)*mp.whitw(eta_off, g0, z)**2*z
    return float(mp.re(tot))*0.5*(t1 - t0)
pa, pb, pc = norm_piece(-80, -60), norm_piece(-60, -40), norm_piece(-5, 4.5)
close(pa/pb, math.exp(-20*(1 - 2*g0)), 1e-6)
assert pb < 1e-4*pc
print(f"Z=50 eps={e_off:.0f} Ha: norm ratio of successive 20 e-folds {pa/pb:.5e}, "
      f"exp(-20(1-2gamma)) {math.exp(-20*(1-2*g0)):.5e}")

# finite radius: B/A and exponent of the shift
y0 = x/math.tan(x)
print(f"Z=50: y0 = x cot x = {y0:.6f}, 1/2+gamma = {0.5+g0:.6f}, 1/2-gamma = {0.5-g0:.6f}")
shifts = []
for R in (1e-8, 1e-9):
    e = kg_shoot(Z, 1, 0, R)
    be = geometry(Z, e)[0]
    eta = (c*c + e)*Z/(c*c*be)
    ba_w = float(mp.gamma(2*g0)*mp.gamma(0.5 - g0 - eta)*mp.rgamma(0.5 + g0 - eta)
                 / mp.gamma(-2*g0))*(2*be)**(-2*g0)
    ba_m = R**(2*g0)*(0.5 + g0 - y0)/(y0 - 0.5 + g0)
    close(ba_w, ba_m, 2e-3)
    shifts.append(e - eps_formula(Z, 1, 0.5))
    print(f"Z=50 R={R:.0e} bohr: 1s shift {shifts[-1]:.4e} Ha, B/A {ba_m:.4e} (Whittaker {ba_w:.4e}) bohr^(2gamma)")
assert min(shifts) > 0
slope = math.log10(shifts[0]/shifts[1])
close(slope, 2*g0, 2e-3)
print(f"Z=50 shift exponent = {slope:.4f}; 2 gamma = {2*g0:.4f}")

# Z = 68 and the critical coupling
g68 = math.sqrt(0.25 - (68/c)**2)
e68 = kg_shoot(68, 1, 0)
close(e68, c*c*(math.sqrt(0.5 + g68) - 1), 1e-7)
print(f"Z=68: x = {68/c:.6f}, gamma = {g68:.6f}, E_1s/c^2 = {math.sqrt(0.5+g68):.6f}")
print(f"Z=68: eps_1s = {c*c*(math.sqrt(0.5+g68)-1):.4f} Ha, shot {e68:.4f} Ha")
print(f"Z=69: x = {69/c:.6f}, 1/4 - x^2 = {0.25-(69/c)**2:.6f}")
ecrit = c*c*(1/math.sqrt(2) - 1)
print(f"x=1/2: E_1s/c^2 = {1/math.sqrt(2):.6f}, eps_1s = {ecrit:.3f} Ha = {ecrit*EV/1e3:.3f} keV")
inv = []
for R in (1e-40, 1e-80, 1e-120):
    d = kg_shoot(c/2, 1, 0, R) - ecrit
    assert d > 0
    inv.append(1/d)
    print(f"x=1/2 R={R:.0e} bohr: 1s shift {d:.3f} Ha, 1/shift {1/d:.6f} 1/Ha")
close(inv[2] - inv[1], inv[1] - inv[0], 1e-2)

# beyond the critical coupling
x8 = 0.8
Z8 = x8*c
nu = math.sqrt(x8*x8 - 0.25)
print(f"x={x8}: Z = {Z8:.3f}, nu = {nu:.6f}, exp(pi/nu) = {math.exp(math.pi/nu):.4f}")
prev = 0.0
for R in (4e-3, 2e-3, 1e-3):
    e = kg_shoot(Z8, 1, 0, R)
    assert e < prev
    prev = e
    print(f"x={x8} R={R:.0e} bohr: E_1s/c^2 = {1+e/(c*c):.5f}")
radii = []
for k in range(4):
    lr = brentq(lambda t: kg_mismatch(Z8, 0, k, -c*c, math.exp(t)),
                -30.0, math.log(0.9*Z8/c**2), xtol=1e-10)
    radii.append(math.exp(lr))
    print(f"x={x8}: S level with {k} nodes at E=0 for R = {radii[-1]:.5e} bohr")
print("ratios R_k/R_(k+1): " + ", ".join(f"{radii[k]/radii[k+1]:.4f}" for k in range(3)))
close(radii[2]/radii[3], math.exp(math.pi/nu), 1e-5)
assert kg_mismatch(0.49*c, 0, 0, -c*c, 1e-100) < 0   # x=0.49: 1s stays above E=0
p8 = kg_shoot(Z8, 2, 1)
close(p8, eps_formula(Z8, 2, 1.5), 1e-8)
print(f"x={x8} KG 2p: formula {eps_formula(Z8,2,1.5):.4f} Ha, shot {p8:.4f} Ha")
print("done: every assertion held")
```

Printed output:

```
c = 1/alpha = 137.035999 au; c^2 = 18778.8651 Ha; Z_crit = c/2 = 68.5180
Z=1 n=1 l=0: -<p^4>/8 = -0.62500000 au (times alpha^2 in Ha)
Z=1 n=2 l=0: -<p^4>/8 = -0.10156250 au (times alpha^2 in Ha)
Z=1 n=2 l=1: -<p^4>/8 = -0.01822917 au (times alpha^2 in Ha)
Z=1 KG eps 2s = -0.1250054088 Ha, 2p = -0.1250009707 Ha
Z=1 Dirac eps j=1/2 -0.1250020802 Ha, j=3/2 -0.1250004160 Ha
Z=1 KG 2p-2s = 4.43810e-06 Ha = 29.201 GHz; shot 4.43810e-06 Ha
Z=1 Dirac 2p3/2-2p1/2 = 1.66416e-06 Ha = 10.950 GHz; shot 1.66416e-06 Ha
alpha^2/12 = 4.43761e-06 Ha; alpha^2/32 = 1.66410e-06 Ha
ratio of splittings = 2.66687; 8/3 = 2.66667
Z=50: x = 0.364868
Z=50 l=0: gamma = 0.341865, defect l+1/2-gamma = 0.158135
Z=50 l=1: gamma = 1.454947, defect l+1/2-gamma = 0.045053
Z=50 l=2: gamma = 2.473231, defect l+1/2-gamma = 0.026769
Z=50 KG 1s: formula -1548.65611 Ha, shot -1548.65611 Ha, Bohr -1250.000 Ha
Z=50 KG 2s: formula -357.96184 Ha, shot -357.96184 Ha, Bohr -312.500 Ha
Z=50 KG 2p: formula -318.76531 Ha, shot -318.76531 Ha, Bohr -312.500 Ha
Z=50 KG 3s: formula -152.88825 Ha, shot -152.88825 Ha, Bohr -138.889 Ha
Z=50 KG 3p: formula -141.53987 Ha, shot -141.53987 Ha, Bohr -138.889 Ha
Z=50 KG 3d: formula -139.82377 Ha, shot -139.82377 Ha, Bohr -138.889 Ha
Z=50 Dirac 2s1/2: formula -326.49480 Ha, shot -326.49480 Ha
Z=50 Dirac 2p1/2: formula -326.49480 Ha, shot -326.49480 Ha
Z=50 Dirac 2p3/2: formula -315.14435 Ha, shot -315.14435 Ha
Z=50 KG 2p-2s = 39.1965 Ha = 1066.59 eV; lowest order 27.7351 Ha
Z=50 Dirac 2p3/2-2p1/2 = 11.3504 Ha = 308.86 eV
Z=50 eps=-1000 Ha: norm ratio of successive 20 e-folds 1.79024e-03, exp(-20(1-2gamma)) 1.79024e-03
Z=50: y0 = x cot x = 0.955225, 1/2+gamma = 0.841865, 1/2-gamma = 0.158135
Z=50 R=1e-08 bohr: 1s shift 2.9115e-02 Ha, B/A -4.8207e-07 (Whittaker -4.8208e-07) bohr^(2gamma)
Z=50 R=1e-09 bohr: 1s shift 6.0311e-03 Ha, B/A -9.9858e-08 (Whittaker -9.9858e-08) bohr^(2gamma)
Z=50 shift exponent = 0.6837; 2 gamma = 0.6837
Z=68: x = 0.496220, gamma = 0.061366, E_1s/c^2 = 0.749243
Z=68: eps_1s = -4708.9252 Ha, shot -4708.9252 Ha
Z=69: x = 0.503517, 1/4 - x^2 = -0.003530
x=1/2: E_1s/c^2 = 0.707107, eps_1s = -5500.202 Ha = -149.668 keV
x=1/2 R=1e-40 bohr: 1s shift 147.204 Ha, 1/shift 0.006793 1/Ha
x=1/2 R=1e-80 bohr: 1s shift 72.844 Ha, 1/shift 0.013728 1/Ha
x=1/2 R=1e-120 bohr: 1s shift 48.394 Ha, 1/shift 0.020664 1/Ha
x=0.8: Z = 109.629, nu = 0.624500, exp(pi/nu) = 153.0209
x=0.8 R=4e-03 bohr: E_1s/c^2 = 0.64042
x=0.8 R=2e-03 bohr: E_1s/c^2 = 0.52121
x=0.8 R=1e-03 bohr: E_1s/c^2 = 0.36119
x=0.8: S level with 0 nodes at E=0 for R = 3.87089e-04 bohr
x=0.8: S level with 1 nodes at E=0 for R = 2.52996e-06 bohr
x=0.8: S level with 2 nodes at E=0 for R = 1.65334e-08 bohr
x=0.8: S level with 3 nodes at E=0 for R = 1.08047e-10 bohr
ratios R_k/R_(k+1): 153.0019, 153.0209, 153.0209
x=0.8 KG 2p: formula -1668.5748 Ha, shot -1668.5748 Ha
done: every assertion held
```
